Working notes: the Fortrat parabola and its band head, derived twice

Conventions

I want the line positions of one vibronic band of a diatomic molecule, and the wavenumber at which its rotational lines turn back. A single prime marks the upper electronic state and a double prime the lower one, in absorption and emission alike. Wavenumbers ν and rotational constants B are in cm⁻¹, and angular momenta are in units of ħ.

N is the quantum number of the total angular momentum apart from electron spin. I set all spin splittings to zero, so a doublet band is labelled by N just as a singlet band is. In a singlet state N equals J, and every formula below then holds with J written for N. A line is named by its lower level: R(N) goes with N′ = N + 1, Q(N) with N′ = N, and P(N) with N′ = N − 1, where N = N″.

Both states are rigid rotors with B′ > 0 and B″ > 0, so

ν = ν₀ + B′N′(N′+1) − B″N″(N″+1).

The band origin ν₀ holds everything that does not depend on N. For a state with electronic angular momentum Λ about the axis, this includes the constant −BΛ². I also set Λ-doubling to zero. Two abbreviations save writing:

S = B′ + B″,  D = B′ − B″.

The main case is a Σ⁺–Σ⁺ band. The claim to be derived is

ν = ν₀ + Sm + Dm²,  m = N + 1 in R,  m = −N in P,

with, for D ≠ 0, a turning point at

m_h = −S/(2D),  ν_h − ν₀ = −S²/(4D).

Route A: subtract the term values, then complete the square

I start from the selection rule. The electric dipole is a vector, so N changes by at most one. It is also odd under inversion of all coordinates, and a level of a Σ⁺ state has parity (−1)^N. The parity must change, hence N′ − N″ is odd. This leaves N′ = N″ ± 1, the R and P branches.

For the R branch I put N′ = N + 1:

ν − ν₀ = B′(N+1)(N+2) − B″N(N+1).

With m = N + 1 this reads

ν − ν₀ = B′m(m+1) − B″(m−1)m.

For the P branch I put N′ = N − 1:

ν − ν₀ = B′(N−1)N − B″N(N+1).

With m = −N, the first product is (−m−1)(−m) = m(m+1), and the second is (−m)(−m+1) = m(m−1). So the P branch gives

ν − ν₀ = B′m(m+1) − B″m(m−1),

which is the R-branch expression again. Collecting powers of m in it gives

ν = ν₀ + (B′+B″)m + (B′−B″)m² = ν₀ + Sm + Dm².

R lines have m = 1, 2, 3, … and P lines have m = −1, −2, −3, …. The value m = 0 belongs to neither branch, so the sequence of m has a gap there. The lines on either side of it in this sequence are R(0) at S + D = 2B′ above ν₀, and P(1) at S − D = 2B″ below ν₀.

Now the head. If D = 0 the positions are linear in m and there is no turning point. If D ≠ 0, I complete the square:

Sm + Dm² = D[m + S/(2D)]² − S²/(4D).

Therefore

ν = ν_h + D(m − m_h)²,  m_h = −S/(2D),  ν_h = ν₀ − S²/(4D).

The signs can be read off directly.

D < 0 (B′ < B″): m_h is positive, so the head is in the R branch. It lies above ν₀, and every line satisfies ν ≤ ν_h. The band spreads from its head toward lower wavenumber, which is what "degraded to the red" means.

D > 0 (B′ > B″): m_h is negative, so the head is in the P branch. It lies below ν₀, and every line satisfies ν ≥ ν_h. The band is degraded to the violet.

One point needs care: m_h need not be an integer, whereas lines exist at integers. Since both constants are positive, S > |D|, and so |m_h| > 1/2. An integer nearest to m_h is then different from zero and does label a line. Its distance from m_h is at most 1/2, so the outermost line lies within |D|/4 of the vertex.

The spacing of neighbours on the parabola shows the same turn:

ν(m+1) − ν(m) = S + D[(m+1) + m].

It changes by 2D at each step and passes through zero at m + 1/2 = m_h, that is, when two neighbouring integers lie symmetrically about the vertex.

Route B: commutators, then a tangent line

This time I put in no selection rule and no branch formulas. I ask what the vector character of the dipole says about the two rotational eigenvalues that it connects.

Let K be the angular momentum operator whose square K² has the eigenvalues N(N+1). Let V be the electric dipole operator. The dipole does not act on spin, so V is a vector operator with respect to K:

[K₁,V₂] = iV₃,  [K₂,V₁] = −iV₃,  [K₁,V₁] = 0,

and cyclically. The components of K obey the same relations among themselves.

First commutator. From [K₁,V₃] = −iV₂ and [K₂,V₃] = iV₁,

[K²,V₃] = −i(K₁V₂ + V₂K₁) + i(K₂V₁ + V₁K₂).

I move K to the right with K₁V₂ = V₂K₁ + iV₃ and K₂V₁ = V₁K₂ − iV₃:

[K²,V₃] = 2[V₃ + i(V₁K₂ − V₂K₁)].

With W = V × K, factors kept in this order, the vector form is

[K²,V] = 2(V + iW).

Second commutator. K² commutes with K, so [K²,W] = [K²,V] × K = 2(W + iW × K). Hence

[K²,[K²,V]] = 2[K²,V] + 4(iW − W × K).

The third component of the last product is

(W × K)₃ = (V₂K₃ − V₃K₂)K₂ − (V₃K₁ − V₁K₃)K₁
= V₁K₃K₁ + V₂K₃K₂ + V₃K₃K₃ − V₃K².

Using K₃K₁ = K₁K₃ + iK₂ and K₃K₂ = K₂K₃ − iK₁, I get

(W × K)₃ = (V·K)K₃ + iW₃ − V₃K².

The W terms cancel on insertion, and what remains is

[K²,[K²,V]] = 2(K²V + VK²) − 4(V·K)K.

Matrix elements. I take this identity between an upper level with K² = a and a lower level with K² = b. The left side gives (a−b)² times the element of V, and the first term on the right gives 2(a+b) times the same element. In the last term, V·K is a scalar and commutes with K, so (V·K)K commutes with K² and has no element between levels with a ≠ b. A line with a ≠ b therefore requires

(a − b)² = 2(a + b).

This is a parabola in the plane of the two eigenvalues. I write m = (a − b)/2, so that (a + b)/2 = m², and find

a = m² + m,  b = m² − m.

The wavenumber is ν = ν₀ + B′a − B″b, which becomes

ν = ν₀ + B′(m²+m) − B″(m²−m) = ν₀ + Sm + Dm².

The Fortrat number has appeared as half the difference of the two eigenvalues. To label it, I put b = N(N+1) and u = a − b. The condition reads u(u − 2) = 4b, with roots u/2 = N + 1 and u/2 = −N. So m = N + 1 or m = −N, and a is (N+1)(N+2) or (N−1)N. The R and P branches have come out of the algebra.

Lines with a = b. In a Σ⁺–Σ⁺ band the transition moment lies along the internuclear axis, so V is a number times the unit vector n along that axis. On the rotor functions K = −i r × ∇, so n·K = 0 and the last term of the identity is absent. Setting a = b then leaves 0 = 4a times the element of V, which permits a = b = 0 at most. That element is the average of n over the sphere, which is zero. So this band has no Q branch and no line at m = 0.

If the electronic states do allow a = b, as in a Π–Σ band, the same energy expression gives the Q branch:

ν = ν₀ + (B′−B″)N(N+1).

For D ≠ 0 it moves steadily away from ν₀ as N grows, toward the violet for D > 0 and toward the red for D < 0. It has no turning point at N ≥ 0.

The head as a tangency. I treat a and b as continuous. A fixed displacement δ = B′a − B″b is a straight line in the (a,b) plane. The head is the value of δ at which this line touches the parabola g = (a−b)² − 2(a+b) = 0. There the gradients (B′, −B″) and 2(u−1, −u−1) are parallel:

B′(−u−1) + B″(u−1) = 0, so Du = −S.

The gradient of g vanishes nowhere, so no other stationary point is missed. The tangent point has u = −S/D, and m_h = u/2 = −S/(2D). For the displacement I rewrite

δ = ½[S(a−b) + D(a+b)] = ½Su + ¼Du²,

and at u = −S/D this is −S²/(2D) + S²/(4D) = −S²/(4D). At large |u| the quadratic term sets the sign, so the single stationary value is a minimum for D > 0 and a maximum for D < 0. This agrees with route A.

What each route assumes

Shared premises. Both routes use rigid-rotor energies with positive constants, no spin splitting, no Λ-doubling and no level shifted by a perturbing state. Both find the vertex by letting m, or a and b, vary continuously.

Route A takes the selection rule as input. It needs the parity (−1)^N of the Σ⁺ levels and the rule that a vector changes N by at most one. After that it is the algebra of a quadratic.

Route B takes the commutators of a vector operator as input. Parity is not used: the missing Q branch follows from a transition moment along the axis together with n·K = 0 on the rotor functions of the Σ⁺ states. The values N(N+1) serve to label the lines.

The condition (a−b)² = 2(a+b) was found without any energy formula. If the rotational energies are other functions F′(a) and F″(b) of the eigenvalue, the R and P lines still obey

ν = ν₀ + F′(m²+m) − F″(m²−m).

The parabola is the special case in which F′ and F″ are both linear.

A model band in numbers

My model is a Σ⁺–Σ⁺ band of a diatomic ion with an assumed origin at a vacuum wavelength of 391 nm and assumed constants B′ = 2.05 cm⁻¹ and B″ = 1.90 cm⁻¹. The numbers below belong to this model.

The origin is at ν₀ = 25575.4 cm⁻¹. Since B′ > B″, the head must be in the P branch and the band degraded to the violet. The formulas give

m_h = −13.17,
ν_h − ν₀ = −26.00 cm⁻¹.

The vertex corresponds to a vacuum wavelength of 391.40 nm, on the long-wavelength side of the origin. The nearest integer is m = −13, so the outermost line is P(13). It lies 0.0042 cm⁻¹ above the vertex, inside the bound D/4 = 0.0375 cm⁻¹.

Some displacements ν − ν₀ from the parabola, in cm⁻¹:

R(1), m = 2: 8.50
R(0), m = 1: 4.10
P(1), m = −1: -3.80
P(5), m = −5: -16.00
P(10), m = −10: -24.50
P(20), m = −20: -19.00
P(30), m = −30: 16.50

The P branch first runs to lower wavenumber, turns, and comes back through the origin. Its displacement is N(DN − S), which changes sign at N = S/D. Here P(26) is the last P line below ν₀, and P(27) is the first one above it.

Exchanging the two constants keeps S and reverses D. Because Sm − Dm² = −[S(−m) + D(−m)²], each line m of the exchanged band has the opposite displacement to line −m of the original. The head then sits in the R branch at 26.00 cm⁻¹ above the origin, and the band is degraded to the red.